# Butterfly Strain Loop from 180 Degree Switching and Linear Piezoelectricity: a numerical check

```python
"""
Result under test: a free, fully electroded ferroelectric plate with only 180 degree domains,
whose walls run from electrode to electrode, has the mean thickness strain
    S(E) = d33 * E * p(E),    p = (up fraction) - (down fraction).
E: field along the polar axis; d33: piezoelectric coefficient of an up domain.
For p = tanh((E - Ec)/w) on the rising branch, the lowest strain is
    S_min = -d33 * w * sinh(v)**2,   sinh(2v) + 2v = 2*Ec/w,
and each wing of the butterfly has area d33*(Ec**2 + pi**2*w**2/12),
up to terms that are exponentially small when Ec and E_max - Ec are several w.
Ec: coercive field; w: width of the switching step; Ps: spontaneous polarization.
Quantities are in SI units inside the program, except that compliances are in
1/TPa and the numerical search for the lowest strain takes its field in kV/cm.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar

KV_CM = 1e5          # one kV/cm in V/m
MICRO = 1e-6

# Rough typical values for congruent lithium niobate, and chosen drive values
d33, d31 = 7e-12, -1e-12
Ps = 0.70
eps_r = 28.0
Ec, w, E_max = 190 * KV_CM, 20 * KV_CM, 300 * KV_CM
E_bias = 20 * KV_CM
thickness = 0.5e-3
period = 10.0
heat_capacity = 2.9e6        # J/(m3 K)
diffusivity = 1.5e-6         # m2/s
expansion = 5e-6             # 1/K, along the polar axis
air_breakdown = 30 * KV_CM
eps = eps_r * epsilon_0
Q = d33 / (2 * Ps * eps)     # electrostrictive coefficient consistent with d33


def integral(y, x):
    return float(np.sum((y[1:] + y[:-1]) * np.diff(x)) / 2)


def landau_polarization(field, sign):
    """Equilibrium P of one domain from the quartic Landau energy."""
    x = eps * field / Ps
    y = np.full_like(x, float(sign))
    for _ in range(30):
        y -= (y**3 - y - 2 * x) / (3 * y**2 - 1)
    assert np.max(np.abs(y**3 - y - 2 * x)) < 1e-12
    return Ps * y


# ---- Ensemble of domains driven through a full field history ----
n_domains = 2000
quantile = (np.arange(n_domains) + 0.5) / n_domains
threshold = Ec + w * np.arctanh(2 * quantile - 1)
assert threshold.min() > 0 and threshold.max() < E_max
falling = np.linspace(E_max, -E_max, 1201)
rising = -falling
history = np.concatenate([falling, rising])
state = np.ones(n_domains)
p_history = np.empty(history.size)
for i, field in enumerate(history):
    state[field >= threshold] = 1
    state[field <= -threshold] = -1
    p_history[i] = state.mean()
P_up = landau_polarization(history, 1)
P_down = landau_polarization(history, -1)
f_up = (1 + p_history) / 2
P_total = f_up * P_up + (1 - f_up) * P_down
S_history = Q * (f_up * P_up**2 + (1 - f_up) * P_down**2 - Ps**2)

# Linear law, and its first correction, against the Landau strains
x_max = eps * E_max / Ps
linear_law = d33 * history * p_history
quadratic = d33 * eps * history**2 / Ps
assert np.max(np.abs(S_history - linear_law)) < 0.02 * d33 * E_max
remainder = np.abs(S_history - linear_law + quadratic)
assert np.max(remainder) < 6 * x_max**3 * Q * Ps**2
# Inserting total polarization gives about twice the quadratic term as error
wrong = d33 * history * P_total / Ps - S_history
assert abs(wrong[-1] / (2 * quadratic[-1]) - 1) < 0.05

# Symmetry of branches, strain at zero field, zero at the coercive field
half = falling.size
S_fall, S_rise = S_history[:half], S_history[half:]
p_fall, p_rise = p_history[:half], p_history[half:]
assert np.max(np.abs(S_fall - S_rise)) < 1e-4 * d33 * E_max
zero = np.argmin(np.abs(rising))
assert abs(S_rise[zero]) < 1e-12 and p_rise[zero] < -0.99 and p_fall[zero] > 0.99
near = (rising > 150 * KV_CM) & (rising < 230 * KV_CM)
crossing = np.interp(0.0, S_rise[near], rising[near])
assert abs(crossing - Ec) < 1.0 * KV_CM


# ---- Lowest strain of the tanh loop ----
def tail(coercive, width):
    v = brentq(lambda t: np.sinh(2 * t) + 2 * t - 2 * coercive / width, 0, 20)
    return v, coercive - width * v, -d33 * width * np.sinh(v)**2


v_tail, E_tail, S_tail = tail(Ec, w)
search = minimize_scalar(lambda e: e * np.tanh((e * KV_CM - Ec) / w),
                         bounds=(0, Ec / KV_CM), method="bounded",
                         options={"xatol": 1e-8})
assert abs(search.x * KV_CM / E_tail - 1) < 1e-5
assert abs(d33 * KV_CM * search.fun / S_tail - 1) < 1e-8
assert abs(S_rise.min() / S_tail - 1) < 0.015
assert abs(tail(Ec, Ec / 1000)[2] / (-d33 * Ec) - 1) < 0.01

# ---- Slopes at zero field and at the coercive field ----
slope_Ec = d33 * Ec / w
step = 2 * KV_CM
measured = (np.interp(Ec + step, rising, S_rise)
            - np.interp(Ec - step, rising, S_rise)) / (2 * step)
assert abs(measured / slope_Ec - 1) < 0.03
measured0 = (S_rise[zero + 1] - S_rise[zero - 1]) / (rising[zero + 1] - rising[zero - 1])
assert abs(measured0 / (-d33) - 1) < 0.001

# ---- Wing areas and hysteresis work ----
area = d33 * (Ec**2 + np.pi**2 * w**2 / 12)
right = rising >= -1.0
S_fall_on_rising = S_fall[::-1]
area_right = integral((S_fall_on_rising - S_rise)[right], rising[right])
left = rising <= 1.0
area_left = integral((S_fall_on_rising - S_rise)[left], rising[left])
assert abs(area_right / area - 1) < 2e-3
assert abs(area_left + area_right) < 1e-3 * area
work = 4 * Ps * Ec
assert abs(integral(history, P_total) / work - 1) < 5e-3

# ---- Bonded up and down columns, much narrower than the plate thickness ----
TPA = 1e12
s = np.zeros((6, 6))
s[0, 0] = s[1, 1] = 5.8
s[0, 1] = s[1, 0] = -1.0
s[0, 2] = s[2, 0] = s[1, 2] = s[2, 1] = -1.5
s[2, 2] = 5.0
s[0, 3] = s[3, 0] = -1.0
s[1, 3] = s[3, 1] = 1.0
s[3, 3] = s[4, 4] = 17.0
s[4, 5] = s[5, 4] = -2.0
s[5, 5] = 2 * (s[0, 0] - s[0, 1])
assert np.linalg.eigvalsh(s).min() > 0


def laminate(up_fraction, field, compliance_ratio=1.0):
    """Mean S33 and axial stress of the up columns; wall normal along x."""
    free = np.array([d31, d31, d33, 0, 0, 0]) * field
    s_down = compliance_ratio * s
    A, b = np.zeros((12, 12)), np.zeros(12)
    for row, k in enumerate((0, 4, 5)):          # equal tractions on the wall
        A[row, k], A[row, 6 + k] = 1, -1
    for row, k in enumerate((1, 2, 3), start=3):  # equal strains in the wall
        A[row, :6], A[row, 6:] = s[k], -s_down[k]
        b[row] = -2 * free[k]
    for k in range(6):                           # zero mean stress
        A[6 + k, k], A[6 + k, 6 + k] = up_fraction, 1 - up_fraction
    stress = np.linalg.solve(A, b)
    S_up = s[2] @ stress[:6] + free[2]
    S_down = s_down[2] @ stress[6:] - free[2]
    return up_fraction * S_up + (1 - up_fraction) * S_down, stress[2] * TPA


for fraction in (0.1, 0.35, 0.5, 0.8):
    mean_strain, _ = laminate(fraction, Ec)
    assert abs(mean_strain - (2 * fraction - 1) * d33 * Ec) < 1e-10 * d33 * Ec
unequal, _ = laminate(0.5, Ec, compliance_ratio=1.5)
assert abs(unequal) > 0.1 * d33 * Ec             # unequal compliance breaks the law
_, wall_stress = laminate(0.5, Ec)

# ---- Hysteresis heating ----
adiabatic_rise = work / heat_capacity
cooling_time = thickness**2 / (np.pi**2 * diffusivity)
field_rate = 4 * E_max / period
grid = np.linspace(0, E_max, 30001)
peak_power = np.max(Ps * grid * field_rate / w / np.cosh((grid - Ec) / w)**2)
conductivity = diffusivity * heat_capacity
slow_rise = peak_power * thickness**2 / (12 * conductivity)
m = 199                                           # slab with both faces held cold
laplace = (2 * np.eye(m) - np.eye(m, k=1) - np.eye(m, k=-1)) * (m + 1)**2
assert abs(np.linalg.solve(laplace, np.ones(m)).sum() / (m + 1) * 12 - 1) < 1e-3
assert cooling_time < 0.2 * w / field_rate        # slow cycle is quasi-steady

S_peak = d33 * E_max * np.tanh((E_max - Ec) / w)
_, _, tail_high = tail(Ec + E_bias, w)
_, _, tail_low = tail(Ec - E_bias, w)

print("INPUTS (material values are rough)")
print(f"d33 = {d33*1e12:.1f} pm/V")
print(f"Ps = {Ps*100:.0f} uC/cm2")
print(f"relative permittivity = {eps_r:.0f}")
print(f"coercive field Ec = {Ec/KV_CM:.0f} kV/cm")
print(f"switching width w = {w/KV_CM:.0f} kV/cm")
print(f"field amplitude = {E_max/KV_CM:.0f} kV/cm")
print(f"plate thickness = {thickness*1e3:.1f} mm")
print(f"period = {period:.0f} s")
print("LOOP: E (kV/cm), p rising, S rising, S falling (1e-6)")
for e in (-300, -190, -100, 0, 100, 150, 190, 210, 250, 300):
    p_r = np.tanh((e * KV_CM - Ec) / w)
    p_f = np.tanh((e * KV_CM + Ec) / w)
    S_r, S_f = (d33 * e * KV_CM * q / MICRO + 0.0 for q in (p_r, p_f))
    print(f"{e:5d} {p_r:9.4f} {S_r:9.2f} {S_f:9.2f}")
print("FEATURES")
print(f"tail parameter v = {v_tail:.4f}")
print(f"field of lowest strain = {E_tail/KV_CM:.1f} kV/cm")
print(f"p at lowest strain = {-np.tanh(v_tail):.4f}")
print(f"lowest strain = {S_tail/MICRO:.1f} e-6")
print(f"sharp-switching limit -d33 Ec = {-d33*Ec/MICRO:.1f} e-6")
print(f"strain at full field = {S_peak/MICRO:.1f} e-6")
print(f"thickness change at full field = {S_peak*thickness*1e9:.1f} nm")
print(f"thickness change at lowest strain = {S_tail*thickness*1e9:.1f} nm")
print(f"slope at Ec = {slope_Ec*1e12:.1f} pm/V")
print(f"area of one wing = {area/MICRO/KV_CM:.0f} e-6 kV/cm")
print(f"ensemble: area of right wing = {area_right/MICRO/KV_CM:.0f} e-6 kV/cm")
print(f"ensemble: lowest strain = {S_rise.min()/MICRO:.1f} e-6")
print("NEGLECTED EFFECTS")
print(f"quadratic strain at full field, quartic Landau model = {-quadratic[-1]/MICRO:.2f} e-6")
print(f"error at full field if total P/Ps replaces p, same model = {wrong[-1]/MICRO:.2f} e-6")
print(f"internal bias field (rough) = {E_bias/KV_CM:.0f} kV/cm")
print(f"deeper tail if bias only shifts switching thresholds = {tail_high/MICRO:.1f} e-6")
print(f"shallower tail if bias only shifts switching thresholds = {tail_low/MICRO:.1f} e-6")
print(f"axial stress in up columns much narrower than plate thickness, p=0, E=Ec: {wall_stress/1e6:.1f} MPa")
print(f"hysteresis work per cycle = {work/1e6:.1f} J/cm3")
print(f"adiabatic heating per cycle = {adiabatic_rise:.1f} K")
print(f"its thermal strain = {expansion*adiabatic_rise/MICRO:.0f} e-6")
print(f"cooling time of plate, faces at fixed temperature = {cooling_time*1e3:.0f} ms")
print(f"peak thickness-averaged heating, slow triangular cycle, faces at fixed temperature = {slow_rise:.2f} K")
print(f"its thermal strain = {expansion*slow_rise/MICRO:.1f} e-6")
print(f"peak voltage = {E_max*thickness/1e3:.1f} kV")
print(f"field / rough breakdown field of air in wide gaps = {E_max/air_breakdown:.0f}")
print("all assertions hold")
```

Running it gives:

```
INPUTS (material values are rough)
d33 = 7.0 pm/V
Ps = 70 uC/cm2
relative permittivity = 28
coercive field Ec = 190 kV/cm
switching width w = 20 kV/cm
field amplitude = 300 kV/cm
plate thickness = 0.5 mm
period = 10 s
LOOP: E (kV/cm), p rising, S rising, S falling (1e-6)
 -300   -1.0000    210.00    209.99
 -190   -1.0000    133.00      0.00
 -100   -1.0000     70.00    -69.98
    0   -1.0000      0.00      0.00
  100   -0.9998    -69.98     70.00
  150   -0.9640   -101.22    105.00
  190    0.0000      0.00    133.00
  210    0.7616    111.95    147.00
  250    0.9951    174.13    175.00
  300    1.0000    209.99    210.00
FEATURES
tail parameter v = 1.7195
field of lowest strain = 155.6 kV/cm
p at lowest strain = -0.9378
lowest strain = -102.2 e-6
sharp-switching limit -d33 Ec = -133.0 e-6
strain at full field = 210.0 e-6
thickness change at full field = 105.0 nm
thickness change at lowest strain = -51.1 nm
slope at Ec = 66.5 pm/V
area of one wing = 25500 e-6 kV/cm
ensemble: area of right wing = 25501 e-6 kV/cm
ensemble: lowest strain = -102.7 e-6
NEGLECTED EFFECTS
quadratic strain at full field, quartic Landau model = -2.23 e-6
error at full field if total P/Ps replaces p, same model = 4.37 e-6
internal bias field (rough) = 20 kV/cm
deeper tail if bias only shifts switching thresholds = -115.3 e-6
shallower tail if bias only shifts switching thresholds = -89.1 e-6
axial stress in up columns much narrower than plate thickness, p=0, E=Ec: -27.8 MPa
hysteresis work per cycle = 53.2 J/cm3
adiabatic heating per cycle = 18.3 K
its thermal strain = 92 e-6
cooling time of plate, faces at fixed temperature = 17 ms
peak thickness-averaged heating, slow triangular cycle, faces at fixed temperature = 0.38 K
its thermal strain = 1.9 e-6
peak voltage = 15.0 kV
field / rough breakdown field of air in wide gaps = 10
all assertions hold
```
